# First-order rates behind stretched-exponential recovery with exponent one half

## Problem

An amorphous In-Ga-Zn-O thin-film transistor is held under negative gate bias and light. Positive charge is trapped and the threshold voltage moves to a more negative value. Light and bias are then removed. Suppose that the fraction of the shift remaining after a time $t$ in the dark is

$$R(t)=e^{-\sqrt{t/\tau}},\qquad t\ge 0,\quad \tau>0 .$$

**(a)** Find a density $G(k)$ of first-order rates for which

$$R(t)=\int_0^\infty G(k)\,e^{-kt}\,dk .$$

Prove that it has this property, that it is positive and that it is unique among integrable densities.

**(b)** Verify the result by numerical Laplace transformation.

**(c)** Find the fraction of centres slower than a given rate, the most probable rates, the mean lifetime and the mean rate. Which rates govern early and late times?

**(d)** Let each rate come from a barrier, $k=\nu e^{-E/k_BT}$, with one common attempt frequency $\nu$. Find the density of barriers. Evaluate it for $\tau=10^4$ s, $T=300$ K and $\nu=10^{13}\ \mathrm{s^{-1}}$. Find also the trapped sheet density for a 3.0 V shift across 100 nm of SiO$_2$ with dielectric constant 3.9.

**(e)** The barriers, $\nu$ and the initial occupation are kept, but recovery takes place at $T'=330$ K. Does the exponent one half survive?

**(f)** Estimate how much a late first reading, an uncertain $\nu$, tunnelling and the field of the trapped charge change the results.

## Solution

### (a) The density

Measure time in units of $\tau$, so that $t$ now stands for $t/\tau$, and put $x=k\tau$. We seek $g(x)$ with

$$F(t)\equiv e^{-\sqrt t}=\int_0^\infty g(x)e^{-xt}\,dx .$$

A linear differential equation for $F$ with coefficients polynomial in $t$ becomes a differential equation for $g$. The derivatives are

$$F'=-\frac{F}{2\sqrt t},\qquad F''=\frac{F}{4t}+\frac{F}{4t^{3/2}} .$$

In $4tF''+2F'$ the terms $\pm F/\sqrt t$ cancel, which leaves

$$4tF''+2F'-F=0 .$$

Under the integral, $F'$ brings a factor $-x$ and $F''$ a factor $x^2$. The factor $t$ is removed by writing $te^{-xt}=-\partial_x e^{-xt}$ and integrating by parts:

$$4tF''=-4\Big[x^2g\,e^{-xt}\Big]_0^\infty+4\int_0^\infty (x^2g)'e^{-xt}dx .$$

Assume for now that the boundary term vanishes. The equation for $F$ then holds if

$$4(x^2g)'-2xg-g=0 .$$

Expanding the derivative gives $4x^2g'+6xg-g=0$, or

$$\frac{g'}{g}=\frac{1}{4x^2}-\frac{3}{2x},\qquad g=C\,x^{-3/2}e^{-1/(4x)} .$$

For this $g$ the boundary term is proportional to $\sqrt x\,e^{-1/(4x)-xt}$, which vanishes at both ends when $t>0$, as assumed.

The constant follows from $F(0)=1$. Substitute $x=1/(4y^2)$. Then $x^{-3/2}=8y^3$ and $|dx|=dy/(2y^3)$, so $g\,dx$ becomes $4C e^{-y^2}dy$ with $y$ running from 0 to $\infty$. The area is $4C\sqrt\pi/2=2C\sqrt\pi$, hence $C=1/(2\sqrt\pi)$. Returning to $k$ with $G(k)=\tau g(k\tau)$,

$$\boxed{G(k)=\frac{1}{2\sqrt{\pi\tau}\,k^{3/2}}\exp\!\left(-\frac{1}{4k\tau}\right)}$$

Every factor is positive for $k>0$.

**Direct proof.** The equation for $F$ is of second order and has other solutions, so the transform must be evaluated. With the same substitution and $b=\sqrt t/2$,

$$\int_0^\infty g\,e^{-xt}dx=\frac{2}{\sqrt\pi}\int_0^\infty e^{-y^2-b^2/y^2}dy=\frac{2}{\sqrt\pi}\,e^{-2b}J,\qquad J=\int_0^\infty e^{-(y-b/y)^2}dy ,$$

because $y^2+b^2/y^2=(y-b/y)^2+2b$. Replacing $y$ by $b/y$ in $J$ leaves the exponential unchanged and turns $dy$ into $(b/y^2)dy$. The average of the two forms is

$$J=\frac12\int_0^\infty\left(1+\frac{b}{y^2}\right)e^{-(y-b/y)^2}dy=\frac12\int_{-\infty}^{\infty}e^{-v^2}dv=\frac{\sqrt\pi}{2},$$

with $v=y-b/y$. The transform is therefore $e^{-2b}=e^{-\sqrt t}$ for $t>0$. At $t=0$ it is the normalization already fixed.

**Uniqueness.** Let $D(x)$ be the difference of two integrable densities with the same transform. Then $\int_0^\infty D\,e^{-nx}dx=0$ for $n=0,1,2,\dots$, so $\int_0^\infty D\,P(e^{-x})dx=0$ for every polynomial $P$. A continuous function on $[0,1]$ can be approximated uniformly by polynomials, and $\int|D|dx$ is finite, so $P$ may be replaced by any continuous function. Continuous functions that approach the indicator of an interval show that $D$ integrates to zero over every interval. Hence $D=0$ except on a set of measure zero.

The theorem concerns a function and its representation. It does not show that independent first-order centres cause a recovery of this shape; a nonlinear process could produce the same curve.

### (b) Numerical transformation

The density has a long tail towards fast rates, so $u=\ln x$ is a better variable:

$$\int_0^\infty g\,e^{-xt}dx=\int_{-\infty}^{\infty}e^u g(e^u)\exp(-te^u)\,du .$$

Adaptive quadrature from $u=-8$ to $u=64$ gives:

| $t/\tau$ | Numerical transform | $e^{-\sqrt{t/\tau}}$ |
|---:|---:|---:|
| 0.01 | 0.90483742 | 0.90483742 |
| 1 | 0.36787944 | 0.36787944 |
| 25 | 0.00673795 | 0.00673795 |
| 100 | 0.00004540 | 0.00004540 |

Over seven times between $10^{-4}\tau$ and $100\tau$, the largest difference relative to $e^{-\sqrt{t/\tau}}$ is $4\times10^{-16}$, the level of rounding. The reverse route starts from $e^{-\sqrt s}$ and inverts the transform numerically along a contour in the complex $s$ plane. At $x=0.05$, 0.2, 1, 5 and 20 it reproduces $g(x)$ with a largest relative difference of $2\times10^{-16}$.

### (c) What the density says

The variable $y=1/(2\sqrt{k\tau})$ has the half-Gaussian density $(2/\sqrt\pi)e^{-y^2}$. Rates below $K$ correspond to $y>1/(2\sqrt{K\tau})$, so the fraction of slower centres is

$$P(k<K)=\operatorname{erfc}\!\left(\frac{1}{2\sqrt{K\tau}}\right).$$

For $\tau=10^4$ s the median rate is $1.10\times10^{-4}\ \mathrm{s^{-1}}$. One tenth of the centres are slower than $1.85\times10^{-5}\ \mathrm{s^{-1}}$ and one tenth are faster than $3.17\times10^{-3}\ \mathrm{s^{-1}}$, a ratio of 171.

The most probable rate depends on the variable used. From $g'=0$ we get $1/(4x^2)=3/(2x)$, so $G(k)$ peaks at $k=1/(6\tau)$. The density per unit $\ln k$ is $xg\propto x^{-1/2}e^{-1/(4x)}$. Its logarithmic derivative, $-1/(2x)+1/(4x^2)$, vanishes at $k=1/(2\tau)$. These rates are $1.67\times10^{-5}$ and $5.0\times10^{-5}\ \mathrm{s^{-1}}$.

Integrating $R$ over time gives $1/k$ for each centre. The mean lifetime is therefore

$$\int_0^\infty \frac{G(k)}{k}dk=\int_0^\infty e^{-\sqrt{t/\tau}}dt=2\tau\int_0^\infty ue^{-u}du=2\tau=2\times10^4\ \mathrm{s},$$

where $t=\tau u^2$. The mean rate diverges. At large $x$ the integrand $xg$ tends to $1/(2\sqrt{\pi x})$, so a mean cut off at $x=X$ grows as $\sqrt{X/\pi}$ to leading order. At $X=10^8$, quadrature gives 5641.4 and this law 5641.9.

The divergence is the counterpart of the early behaviour $1-R\simeq\sqrt{t/\tau}$, whose slope at $t=0$ is infinite. A physical upper limit on the rates makes the slope finite.

At any later time, the mean rate of the surviving centres is

$$\frac{\int kGe^{-kt}dk}{\int Ge^{-kt}dk}=-\frac{R'}{R}=\frac{1}{2\sqrt{t\tau}} .$$

It falls steadily because the fast centres empty first. The exponent $-1/(4k\tau)-kt$ is largest at this same rate, where its value is $-\sqrt{t/\tau}$. For $t\gg\tau$ this rate lies on the slow edge of $G$, which therefore produces the late decay. For $t\ll\tau$ the centres that are emptying are much faster than this mean. The loss per unit time and per unit $\ln k$ is $k^2Ge^{-kt}\propto k^{1/2}e^{-1/(4k\tau)-kt}$, which then peaks near $k=1/(2t)$, in the fast tail of $G$.

### (d) Barriers and trapped charge

Define

$$E_p=k_BT\ln(2\nu\tau),\qquad w=\frac{E-E_p}{k_BT}.$$

Then $x=k\tau=\tfrac12e^{-w}$. Since $|dk/dE|=k/k_BT$, the barrier density is $B(E)=kG(k)/k_BT=xg(x)/k_BT$. Inserting $x^{-1/2}=\sqrt2\,e^{w/2}$ and $1/(4x)=e^w/2$ gives

$$B(E)=\frac{1}{\sqrt{2\pi}\,k_BT}\exp\!\left(\frac{w-e^{w}}{2}\right).$$

The maximum is at $w=0$. The density falls as $e^{w/2}$ towards low barriers and much more sharply towards high ones.

For the width, put $q=e^w/2$ in the average of $e^{sw}$:

$$\langle e^{sw}\rangle=\frac{2^s}{\sqrt\pi}\int_0^\infty q^{s-1/2}e^{-q}dq=\frac{2^s\,\Gamma(s+\frac12)}{\sqrt\pi}.$$

The second derivative of its logarithm at $s=0$ is the variance of $w$:

$$\sum_{n=0}^\infty\frac{1}{(n+\frac12)^2}=4\sum_{n=0}^\infty\frac{1}{(2n+1)^2}=\frac{\pi^2}{2}.$$

The standard deviation of $E$ is thus $\pi k_BT/\sqrt2$.

With $k_BT=25.85$ meV,

$$E_p=25.85\ \mathrm{meV}\times\ln(2\times10^{17})=1.03\ \mathrm{eV},$$

and the standard deviation is 57 meV. A modest spread of barriers thus yields a wide spread of rates. The formula formally continues to $E<0$, where $k>\nu$, but that part contains a fraction of only $1.8\times10^{-9}$.

For the trapped charge, take a thin sheet just inside the semiconductor, at a depth much smaller than the oxide thickness $d$. In Gaussian units $\kappa\,\Delta V/d=4\pi en$. With $e^2=1.44$ eV nm,

$$n=\frac{\kappa\,e\Delta V}{4\pi e^2d}=\frac{3.9\times3.0}{4\pi\times1.44\times100}\ \mathrm{nm^{-2}}=6.5\times10^{11}\ \mathrm{cm^{-2}} .$$

The remaining shift is 2.71 V after 100 s, 1.10 V after $10^4$ s and 0.13 V after $10^5$ s. Half the recovery takes $\tau(\ln2)^2=4.8\times10^3$ s.

### (e) Recovery at another temperature

With $B(E)$ fixed, the lost fraction at $T'$ is

$$1-R=\int B(E)\left[1-\exp\!\left(-\nu t\,e^{-E/k_BT'}\right)\right]dE .$$

Early loss comes from the low-barrier tail, $B\propto e^{E/2k_BT}$. Put $z=\nu t e^{-E/k_BT'}$, so that $dE=-k_BT'dz/z$ and $e^{E/2k_BT}=(\nu t/z)^a$ with $a=T'/(2T)$. Then

$$1-R\propto t^{a}\int_0^\infty z^{-1-a}(1-e^{-z})\,dz,\qquad a=\frac{T'}{2T}.$$

The integral converges for $0<a<1$, that is, for $T'<2T$. The law applies at times short compared with the main recovery but long compared with $1/\nu$.

At 330 K, $a=0.55$, and numerical integration over the full barrier density gives an early exponent of 0.5500 near $10^{-6}$ s. The local slope of $\ln(-\ln R)$ against $\ln t$, which is constant for a stretched exponential, falls to 0.544 at 1 s and to 0.531 at $R=1/e$. Between $R=0.9$ and $R=0.1$, the average slope of $\ln(-\ln R)$ against $\ln t$ is 0.534. The curve is therefore no longer a stretched exponential with one constant exponent, and the value one half belongs to 300 K.

The change of time scale is much larger. The time to reach $R=1/e$ falls from $10^4$ s to 277 s, a factor of 36. A single barrier at $E_p$ would give $\exp[\ln(2\nu\tau)(1-T/T')]=\exp(39.84/11)\approx37$.

### (f) Size of neglected effects

**First reading.** If the reading at 1 s is taken as the start, $1-e^{-\sqrt{10^{-4}}}=1.0\,\%$ of the shift, or 30 mV, has already gone.

**Attempt frequency.** A tenfold larger $\nu$ raises every inferred barrier by $k_BT\ln10=60$ meV, about one standard deviation of the distribution. The density $G(k)$ is unaffected. The effective attempt frequency of a real device may differ from $10^{13}\ \mathrm{s^{-1}}$ by much more than a factor of ten. With $\nu=10^7\ \mathrm{s^{-1}}$, $E_p$ would be 0.67 eV, and warming to 330 K would shorten the $1/e$ time 10-fold instead of 36-fold.

**Tunnelling.** Consider an atomic rearrangement over a parabolic barrier top whose frequency equals $\nu$, and put $u=h\nu/k_BT=1.60$. At an energy $qk_BT$ above the top (negative $q$ means below it) the transmission is $1/(1+e^{-2\pi q/u})$. Its thermal average multiplies the rate by

$$\int_{-\infty}^{\infty}\frac{e^{-q}\,dq}{1+e^{-2\pi q/u}}=\frac{u/2}{\sin(u/2)}=1.115\qquad(u<2\pi).$$

The integral follows from $m=e^{2\pi q/u}$ and $\int_0^\infty m^{s-1}/(1+m)\,dm=\pi/\sin\pi s$ with $s=1-u/2\pi$. Inferred barriers rise by $k_BT\ln1.115=2.8$ meV. Quantisation of a well of the same frequency adds a factor $\sinh(u/2)/(u/2)=1.11$, and the two together give about 5.5 meV. This estimate does not cover electron tunnelling between distant sites.

**Field of the trapped charge.** Suppose that zero gate bias was close to flat band before trapping. With the gate back at zero, the trapped sheet is balanced mainly by electrons in the channel, and little of its field crosses the oxide. (An oxide field of $3.0\ \mathrm V/100\ \mathrm{nm}=0.30$ MV/cm would arise only if the gate were held 3.0 V negative, which removes these electrons.) With a semiconductor dielectric constant of 10, the field on the channel side is therefore about $0.30\times3.9/10=0.117$ MV/cm. Over an assumed 0.5 nm from trap to barrier top it lowers the barrier by at most about 5.9 meV, and we take $\alpha=5.85/25.85=0.226$. Screening by the channel electrons within this distance and the small field left in the oxide reduce the lowering by roughly a tenth. A larger reduction comes from the graininess of the sheet. The charges are about 12 nm apart, so at 0.5 nm most of the field jump belongs to the centre itself. For point charges at the interface the typical lowering is only about 2 meV, and the $1/e$ time found below would be 9.3 to $9.6\times10^3$ s. The smooth-sheet value of $\alpha$ is therefore an upper estimate for a typical centre. Let this lowering be proportional to the remaining charge and equal for all centres:

$$\frac{dn_k}{dt}=-k\,e^{\alpha R(t)}n_k .$$

An internal time $s$ with $ds=e^{\alpha R}dt$ restores $dn_k/ds=-kn_k$. Hence $R=e^{-\sqrt{s/\tau}}$ and

$$t=\int_0^s\exp\!\left(-\alpha e^{-\sqrt{s'/\tau}}\right)ds' .$$

The point $R=1/e$, at $s=\tau$, is reached after $8.9\times10^3$ s instead of $10^4$ s, with the zero-charge rates held fixed. Direct integration of the coupled rate equations gives $R=0.36788$ at that time, equal to $1/e$ to the digits shown. A field that opposed escape would lengthen the recovery.

**Comparison with real transistors.** The shift, time constant, attempt frequency and oxide thickness are round values chosen for illustration, not fitted to a particular device. The exponent one half is a chosen case, and a measured recovery need not follow it. Real devices can break the assumption of independent centres with fixed rates. In this example the trapped charge's field shortens the $1/e$ time by at most about 11 %, whereas warming by 30 K shortens it 36-fold for $\nu=10^{13}\ \mathrm{s^{-1}}$ (10-fold for $10^7\ \mathrm{s^{-1}}$), so temperature must be controlled before a fitted rate density is interpreted. Retrapping of released charge and residual light are left out and have not been sized. The numerical output lists the remaining values.

## Computed values

```
tau = 10000 s, T = 300 K, nu = 1.0e+13 1/s
shift magnitude = 3.0 V, oxide = 100 nm
kappa oxide = 3.9, kappa semiconductor = 10.0
area under rate density = 1.0000000000
largest relative error, forward transform = 4.4e-16
largest relative error, inverse transform = 2.2e-16
t/tau, numerical transform, exp(-sqrt(t/tau)):
    0.0001  0.99004983  0.99004983
    0.0100  0.90483742  0.90483742
    0.1000  0.72889341  0.72889341
    1.0000  0.36787944  0.36787944
    4.0000  0.13533528  0.13533528
   25.0000  0.00673795  0.00673795
  100.0000  0.00004540  0.00004540
t (s), remaining fraction, remaining shift (V):
        10  0.9689  2.907
       100  0.9048  2.715
      1000  0.7289  2.187
     10000  0.3679  1.104
    100000  0.0423  0.127
half-recovery time = 4805 s
peak of G(k) at k = 1.667e-05 1/s
peak per ln k at k = 5.000e-05 1/s
rate with fraction 0.1 below it = 1.848e-05 1/s
rate with fraction 0.5 below it = 1.099e-04 1/s
rate with fraction 0.9 below it = 3.166e-03 1/s
ratio of 0.9 to 0.1 rates = 171
mean lifetime = 20000 s
mean x cut at 1e8 = 5641.4, law = 5641.9
kT = 25.85 meV, barrier peak = 1.030 eV
barrier mean = 0.997 eV
barrier standard deviation = 57.4 meV
barrier full width at half maximum = 92.8 meV
fraction of barriers above the peak = 0.3173
trapped sheet density = 6.47e+11 1/cm2
Neglected effects:
fraction with rates above nu = 1.8e-09
lost before first reading at 1 s = 1.00 %, 30 mV
barrier shift for tenfold nu = 59.5 meV
at 330 K: time to 1/e = 277 s, faster by 36.1
at 330 K: early exponent = 0.5500, T'/(2T) = 0.5500
at 330 K: apparent exponent, 0.9 to 0.1 = 0.534
quadrature shift on halving the step = 6.8e-13
h nu/kT = 1.600, tunnelling rate factor = 1.115
tunnelling as barrier shift = 2.82 meV
field: oxide 0.300, semiconductor 0.117 MV/cm
barrier lowering over 0.5 nm = 5.85 meV, alpha = 0.226
initial rate factor from field = 1.254
time to 1/e with feedback = 8877 s
direct rate equations there: R = 0.36788, 1/e = 0.36788
```
